# Second-Order Kinetic Functional for a Position-Dependent Effective Mass

## 1. A uniform gas with a non-uniform mass

Consider electrons whose effective mass $m(\mathbf r)$ varies slowly in a large periodic box while their density $n$ is uniform. Their kinetic operator, with the BenDaniel-Duke ordering, is

$$\hat T=-\frac{\hbar^2}{2}\nabla\cdot\frac1{m(\mathbf r)}\nabla=\tfrac12\,\hat{\mathbf p}\cdot a(\mathbf r)\,\hat{\mathbf p},\qquad a=\frac1m .$$

One state with this density is the filled Fermi sphere of plane waves. Each wave has $\langle\mathbf k|\hat T|\mathbf k\rangle=\hbar^2k^2\bar a/2$, where $\bar a$ is the volume average of $a$. The mean of $k^2$ over the sphere is $\tfrac35k_F^2$, with $k_F=(3\pi^2n)^{1/3}$, so this state has

$$T_{\rm plane}=\int\frac{\hbar^2}{2m}\,\frac35(3\pi^2)^{2/3}n^{5/3}\,d^3r .$$

This is the local, Thomas-Fermi energy. Now suppose that some potential $V$ has a ground state with the same uniform density. That state minimizes $\langle\hat T\rangle+\int Vn$. Both states have the same $\int Vn$, so the ground state has $T\le T_{\rm plane}$.

A varying mass at uniform density can therefore not raise the kinetic energy above its local value: the orbitals adapt to the mass while their summed density stays flat. The gradient correction must contain a non-positive term in $|\nabla m|^2$. Its coefficient, and the terms that appear when $n$ varies too, are derived below.

## 2. The result and its conditions

The electrons have spin 1/2, do not interact, and occupy the lowest states of $\hat H=\hat T+V$ in three dimensions at zero temperature. The mass is isotropic, positive and smooth. Define $T[n;m]=\sum\int(\hbar^2/2m)|\nabla\psi|^2d^3r$ over occupied states. Through second order in gradients,

$$T=\int\frac{\hbar^2}{2m}\Big[\frac35(3\pi^2)^{2/3}n^{5/3}+\frac{|\nabla n|^2}{36\,n}+\frac{\nabla n\cdot\nabla m}{3m}-\frac{n|\nabla m|^2}{12m^2}\Big]d^3r. \tag{1}$$

Both $n$ and $m$ must vary slowly over $1/k_F$, $n$ must stay positive, and boundary terms must cancel, as in a periodic cell. At fixed $n$ every term of (1) carries $\hbar^2$. The name "$\hbar^2$ correction" refers to the semiclassical count, in which the local Fermi momentum $p_F=\hbar k_F$ is held fixed.

## 3. The phase-space form of the Hamiltonian

The Weyl symbol $A(\mathbf r,\mathbf p)$ of an operator is fixed by its plane-wave matrix elements: $\langle\mathbf k|\hat A|\mathbf k'\rangle$ is the Fourier component $\mathbf k-\mathbf k'$ of $A$, taken at the midpoint momentum $\hbar(\mathbf k+\mathbf k')/2$. For the kinetic operator,

$$\langle\mathbf k|\hat T|\mathbf k'\rangle=\frac{\hbar^2}{2}\,\mathbf k\cdot\mathbf k'\,a_{\mathbf k-\mathbf k'},\qquad
\mathbf k\cdot\mathbf k'=\Big|\frac{\mathbf k+\mathbf k'}2\Big|^2-\frac{|\mathbf k-\mathbf k'|^2}{4}.$$

The first part of the product gives $ap^2/2$. In the second, $-|\mathbf k-\mathbf k'|^2a_{\mathbf k-\mathbf k'}$ is the Fourier component of $\nabla^2a$. Hence

$$H_W=H_0+\frac{\hbar^2}{8}\nabla^2a,\qquad H_0=\frac{a p^2}{2}+V. \tag{2}$$

The extra term belongs to this operator ordering.

**Products.** The operator $e^{i(\mathbf u\cdot\hat{\mathbf r}+\mathbf v\cdot\hat{\mathbf p})}$ has the symbol $e^{i(\mathbf u\cdot\mathbf r+\mathbf v\cdot\mathbf p)}$. For two such operators $e^Xe^Y=e^{X+Y}e^{[X,Y]/2}$, because $[X,Y]=-i\hbar(\mathbf u\cdot\mathbf v'-\mathbf v\cdot\mathbf u')$ is a number. Written with derivatives and extended to all symbols by Fourier superposition, this says that $\hat A\hat B$ has the symbol

$$A\star B=AB+\frac{i\hbar}2\{A,B\}-\frac{\hbar^2}8P(A,B)+\dots,$$
$$P(A,B)=A_{x_ix_j}B_{p_ip_j}-2A_{x_ip_j}B_{p_ix_j}+A_{p_ip_j}B_{x_ix_j}.$$

Subscripts denote derivatives, repeated indices are summed, and $\{A,B\}$ is the Poisson bracket.

## 4. The trace of a function of $\hat H$

Expand $g(\hat H)$ about the number $H_W(\mathbf r,\mathbf p)$ at one phase-space point. The symbol of $g(\hat H)$ there is

$$g(H_W)+\tfrac12g''G_2+\tfrac16g'''G_3+\dots,$$

where $G_k$ is the symbol of $(\hat H-H_W)^k$ at that point, and $G_1=0$. Write $H$ for the symbol and define

$$K=H_{x_ix_j}H_{p_ip_j}-H_{x_ip_j}H_{p_ix_j},$$
$$J=H_{x_i}H_{x_j}H_{p_ip_j}+H_{p_i}H_{p_j}H_{x_ix_j}-2H_{x_i}H_{p_j}H_{p_ix_j}.$$

Since $\{H,H\}=0$ and $P(H,H)=2K$, the square is $H\star H=H^2-\hbar^2K/4$, so $G_2=-\hbar^2K/4$.

For the cube, $(H^2)_{p_ip_j}=2HH_{p_ip_j}+2H_{p_i}H_{p_j}$, and likewise for the other derivatives. Thus $P(H,H^2)=4HK+2J$. The bracket $\{H,H^2\}$ vanishes, which leaves

$$H\star H\star H=H^3-\tfrac14\hbar^2HK-\tfrac18\hbar^2(4HK+2J)=H^3-\tfrac34\hbar^2HK-\tfrac14\hbar^2J .$$

Subtracting the lower moments,

$$G_3=(H\star H\star H)-3H(H\star H)+2H^3=-\tfrac14\hbar^2J .$$

Higher $G_k$ do not enter at order $\hbar^2$. That order supplies four derivatives, and each of the $k$ factors $\hat H-H_W$ must be differentiated, or it vanishes at the chosen point. For $k>4$ there are too few derivatives. For $k=4$ each factor receives one, and the factors pair into brackets $\{H,H\}=0$.

The trace is the integral of the symbol over $d\Gamma=d^3r\,d^3p/(2\pi\hbar)^3$. To integrate the $J$ term by parts, write $J=H_{x_i}B_i+H_{p_j}C_j$ with

$$B_i=H_{x_j}H_{p_ip_j}-H_{p_j}H_{p_ix_j},\qquad C_j=H_{p_i}H_{x_ix_j}-H_{x_i}H_{p_ix_j}.$$

Since $g'''H_{x_i}=\partial_{x_i}g''$ and $g'''H_{p_j}=\partial_{p_j}g''$,

$$\int g'''J\,d\Gamma=-\int g''(\partial_{x_i}B_i+\partial_{p_j}C_j)\,d\Gamma=-2\int g''K\,d\Gamma .$$

Each divergence contributes one $K$; the terms with third derivatives cancel after $i$ and $j$ are exchanged. The coefficient of $\hbar^2g''K$ is now $-\tfrac18+\tfrac1{12}=-\tfrac1{24}$:

$$\mathrm{Tr}\,g(\hat H)=\int d\Gamma\Big[g(H_W)-\frac{\hbar^2}{24}g''(H_0)K\Big]+O(\hbar^4). \tag{3}$$

From $H_0$ one has $H_{x_ix_j}=\tfrac12p^2\partial_i\partial_ja+\partial_i\partial_jV$, $H_{p_ip_j}=a\delta_{ij}$ and $H_{x_ip_j}=p_j\partial_ia$. Therefore

$$K=a\big(\tfrac12p^2\nabla^2a+\nabla^2V\big)-(\mathbf p\cdot\nabla a)^2 .$$

The last term exists because a varying mass couples position and momentum.

## 5. The grand potential

At zero temperature take $g(E)=(E-\mu)\theta(\mu-E)$. Then $g'=\theta(\mu-E)$ and $g''=-\delta(E-\mu)$. The step is understood as the limit of a smooth function, so (3) describes the smooth part of the energy and not shell oscillations.

With a factor 2 for spin, the momentum integrals are

$$2\!\int\!\frac{d^3p}{(2\pi\hbar)^3}\theta(\mu-H_0)=\frac{p_F^3}{3\pi^2\hbar^3}=n,\qquad
2\!\int\!\frac{d^3p}{(2\pi\hbar)^3}\delta(\mu-H_0)=\frac{\partial n}{\partial\mu}=D=\frac{3n}{ap_F^2}.$$

Here $ap_F^2/2=\mu-V$, so $\partial p_F/\partial\mu=1/(ap_F)$, which gives $D$. The delta function sets $p=p_F$, the average of $(\mathbf p\cdot\nabla a)^2$ over directions is $p_F^2|\nabla a|^2/3$, and $Dp_F^2=3n/a$. The second-order part of $\Omega=\mathrm{Tr}\,g(\hat H)$ is therefore

$$\Omega_2=\hbar^2\!\int\!\Big\{\frac{n\nabla^2a}{8}+\frac1{24}\Big[\frac32n\nabla^2a+aD\nabla^2V-\frac{n|\nabla a|^2}{a}\Big]\Big\}d^3r. \tag{4}$$

The first term comes from the operator ordering, the bracket from $K$.

## 6. From potential to density

The kinetic energy at given density is

$$T[n]=\Omega[V]-\int(V-\mu)n\,d^3r,$$

taken at the $V$ that produces $n$. Because $\delta\Omega/\delta V=n$, the right side is stationary in $V$ at that point. When $\Omega_0$ is changed to $\Omega_0+\Omega_2$, the accompanying shift of $V$ thus affects $T$ only at second order in the change. Hence

$$T_2[n]=\Omega_2[V_0],\qquad V_0=\mu-\tfrac12ap_F^2,\qquad p_F=\hbar(3\pi^2n)^{1/3},$$

and the correction to the density itself is not needed. At zeroth order the same relation gives $T_0=\int\tfrac35(ap_F^2/2)\,n\,d^3r$, the local term of (1).

It remains to remove $V$ from (4). Since $aD=3n/p_F^2=p_F/(\pi^2\hbar^3)$, integration by parts gives

$$\int aD\nabla^2V=-\int\nabla(aD)\cdot\nabla V=\frac1{2\pi^2\hbar^3}\int\nabla p_F\cdot\big(p_F^2\nabla a+2ap_F\nabla p_F\big).$$

From $n=p_F^3/(3\pi^2\hbar^3)$ follow

$$\nabla n=\frac{p_F^2\nabla p_F}{\pi^2\hbar^3},\qquad \frac{|\nabla n|^2}{n}=\frac{3p_F|\nabla p_F|^2}{\pi^2\hbar^3},$$

so that

$$\int aD\nabla^2V=\int\Big[\frac12\nabla n\cdot\nabla a+\frac{a|\nabla n|^2}{3n}\Big].$$

The two terms with $n\nabla^2a$ in (4) add to $\tfrac18+\tfrac1{16}=\tfrac3{16}$, and by parts $\int n\nabla^2a=-\int\nabla n\cdot\nabla a$. The cross coefficient is $-\tfrac3{16}+\tfrac1{48}=-\tfrac16$, and

$$T_2=\hbar^2\int\Big[\frac{a|\nabla n|^2}{72n}-\frac{\nabla n\cdot\nabla a}{6}-\frac{n|\nabla a|^2}{24a}\Big]d^3r .$$

Inserting $a=1/m$ and $\nabla a=-\nabla m/m^2$ gives (1). The integrations by parts mean that the integrand of (1) is defined up to a divergence; it is not a unique local energy density.

## 7. Limits and failures

**Uniform mass.** The usual gradient term $|\nabla n|^2/(36n)$ remains.

**Uniform density.** The last term remains, with the sign that section 1 required.

**Uniform potential.** To leading order $n\propto m^{3/2}$, so $\nabla n/n=\tfrac32\nabla m/m$. The bracket in (1) then contributes

$$\Big(\frac1{16}+\frac12-\frac1{12}\Big)\frac{n|\nabla m|^2}{m^2}=\frac{23}{48}\,\frac{n|\nabla m|^2}{m^2},$$

which is positive. The same mass profile can raise or lower $T$ relative to its local value, depending on how the density follows it.

**Abrupt interface.** If the mass changes by $\Delta m$ over a width $w$, the last term scales per unit area as $(\Delta m/w)^2w=(\Delta m)^2/w$. It diverges as $w\to0$, where the expansion has lost its meaning. The expansion also fails locally near classical turning surfaces, where the local $k_F$ goes to zero. The integrated second-order term stays finite there but approaches the exact difference only slowly: for a harmonically confined slab of uniform mass it gives 81% of that difference with 10 filled subbands and 93% with 160.

## 8. A graded GaAs/AlGaAs superlattice

Take a sinusoidal grade between GaAs and Al$_{0.2}$Ga$_{0.8}$As with period $L=42$ nm and $q=2\pi/L$. In units of the free-electron mass,

$$m(z)=0.067+0.017\,\frac{1+\cos qz}{2}.$$

The barrier centre is at $z=0$. The total potential is prescribed as $V=-\hbar^2k_{\rm loc}^2/2m$, with $k_{\rm loc}\propto(1-0.3\cos qz)^{1/3}$ and a cell average of $6\pi/L$. It varies by 65 meV.

For each in-plane wave number $k_\parallel$, the axial equation was diagonalized in plane waves:

$$-\frac{\hbar^2}{2}\frac{d}{dz}\frac1m\frac{d\psi}{dz}+\Big[\frac{\hbar^2k_\parallel^2}{2m(z)}+V(z)\Big]\psi=E\psi .$$

Occupied states were summed by Gauss quadrature over $k_\parallel^2$ and the axial Bloch wave number. For convenience the Fermi level was placed in the minigap above the sixth axial band, which is about 3 µeV wide. The same states give the density and the kinetic energy, called "exact" below in the sense of this one-electron model.

The mean density is $3.10\times10^{18}$ cm$^{-3}$, with 4.05 in the well centre and 2.17 in the barrier centre in the same unit. At the mean density $k_F=0.451$ nm$^{-1}$, and with the mean mass 0.0755 the Fermi energy is $E_F=102.8$ meV. The expansion parameter is $q/2k_F=0.166$.

**Estimate by hand.** The energy scale of the gradient terms is

$$\frac{\hbar^2q^2}{2\bar m}=E_F\Big(\frac q{k_F}\Big)^2=102.8\times(0.331)^2\approx11.3\ \text{meV}.$$

The relative amplitudes are $(4.05-2.17)/(2\times3.10)=0.303$ for the density and $0.0085/0.0755=0.113$ for the mass, with opposite phases. Averages of $\sin^2qz$ give a factor $\tfrac12$. Per electron, to lowest order in the amplitudes:

- density term: $11.3\times0.303^2/72\approx0.014$ meV;
- cross term: $-11.3\times0.303\times0.113/6\approx-0.064$ meV;
- mass term: $-11.3\times0.113^2/24\approx-0.006$ meV.

**Full evaluation.** With the exact density in (1), the three terms are $14.6$, $-64.9$ and $-6.2$ µeV per electron, in sum $-56.5$ µeV. The exact kinetic energy is 65.363 meV and the local term 65.419 meV, a difference of $-56.2$ µeV. The gradient sum misses this difference by 0.6% of its size. The density term alone would have the wrong sign: here the cross term dominates, and it is negative because the density falls where the mass rises.

**Longer period.** Let the period double to 84 nm, with the masses, the prescribed modulation and the average of $k_{\rm loc}$ held fixed and twelve axial bands filled. The gradient sum becomes $-14.04$ µeV and the exact difference $-14.02$ µeV. The remainder shrinks by a factor 16.5, close to the $2^4=16$ expected of a fourth-order term.

**The coefficients separately.** Three other layered gases with mean mass 0.075 were solved in the same way, at both periods:

- uniform mass, with a prescribed density modulation of 0.3;
- mass modulation 0.2, with a uniform prescribed density;
- both modulations, in opposite phase.

At each period, the three differences between exact and local energy form a linear system for three unknown coefficients. Assuming an error proportional to $1/L^2$, the limit is $(4c_{84}-c_{42})/3$:

| term | 42 nm | 84 nm | limit | derived |
|---|---|---|---|---|
| density | 0.02823 | 0.02789 | 0.02778 | 1/36 |
| cross | 0.33274 | 0.33319 | 0.33333 | 1/3 |
| mass | −0.08381 | −0.08346 | −0.08334 | −1/12 |

In layers $\nabla n$ and $\nabla m$ are parallel. This suffices, because the coefficients of the three scalar products do not depend on the angle between the gradients.

## 9. Beside a real structure

The masses, a band offset of 0.16 eV, a permittivity of 12.5 and a gap of 1.5 eV are rough values for this alloy pair. If the exchange potential is ignored, subtracting the graded offset from $V$ leaves an electrostatic part. Poisson's equation then requires between $2.97$ and $3.41\times10^{18}$ ionized donors per cm$^3$ (between $2.98$ and $3.39$ when the local exchange potential is subtracted as well), a high but nearly uniform positive charge. Uniform silicon doping may not supply it: near this aluminium content the deep (DX) donor level lies close to the band edge, while the Fermi level in the barrier centre is about 73 meV above that edge, so donors there can capture electrons.

Most of the neglected effects listed here are far larger than the 56 µeV found above; the thermal rise at 4.2 K is the exception. These are estimates at the mean density:

- **Nonparabolic band.** With $E(1+\alpha E)=\hbar^2k^2/2m$ and $\alpha=(1-0.0755)^2/(1.5\ \text{eV})$, the energy per electron shifts, to first order in $\alpha$, by $-\tfrac37\alpha E_F^2\approx-2.6$ meV.
- **Temperature.** The rise $\pi^2(k_BT)^2/4E_F$ is 3 µeV at 4.2 K, and roughly 16 meV at 300 K, where this low-temperature formula is crude: the full Fermi-Dirac value is about 14 meV.
- **Exchange.** The uniform-gas value is about $-12$ meV per electron. In a self-consistent treatment it enters through a separate functional.
- **Random donors.** For independently placed donors with potentials screened over 3.9 nm, the rms potential is about 32 meV, nearly a third of $E_F$.

A real doped structure therefore does not have the clean, layered potential assumed here. The rms potential measures local fluctuations and is not a shift of the energy per electron, so it cannot be ranked directly against the other entries. For absolute energies in this structure the gradient correction is negligible beside nonparabolicity and exchange, and at room temperature also beside the thermal rise. What the example establishes is narrower: within the effective-mass model, a functional that keeps density gradients but omits mass gradients gets the sign of its leading correction wrong for this profile.

Numerical values quoted here were computed with a short program.
